# Oxygen vacancies and Ce3+ in lanthanum-doped ceria abrasives: a program that tests the result

```python
"""Oxygen vacancies in La-doped ceria, Ce(1-x)La(x)O(2-d), without Ce3+.

Result under test: with holes left out (valid only if they are far fewer
than Ce3+), neutrality gives y = 2 d - x, where y is the number of
Ce3+ per formula unit (f.u.) and d the number of oxygen vacancies per f.u.
Equilibrium with oxygen gives
    [d/(2-d)] [y/(1-x-y)]^2 sqrt(P) = K,
with P the oxygen pressure over 1 bar and K the reduction constant.
With La present y is tiny although d = x/2 is large.
Independent roads: diagonalization of a fluorite supercell (electron count)
and explicit partition sums over vacancy numbers (equilibrium).
Energies in eV, lengths in nm, temperatures in K.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

BOLTZMANN = const.k / const.e  # eV/K
rng = np.random.default_rng(7)

# ---------- electron count in a fluorite supercell ----------
F_CE, F_LA, HOP_PP = 4.0, 8.0, 0.5   # model energies; O 2p level is zero
VALENCE_LIMIT = 2 * HOP_PP           # upper bound of the bare O 2p band


def f_harmonics(u):
    """Seven real l=3 harmonics, squares summing to one on the unit sphere."""
    x, y, z = u
    s = math.sqrt(15.0)
    return np.array([x * (5*x*x - 3) / 2, y * (5*y*y - 3) / 2,
                     z * (5*z*z - 3) / 2, s * x * y * z,
                     s / 2 * z * (x*x - y*y), s / 2 * x * (y*y - z*z),
                     s / 2 * y * (z*z - x*x)])


def supercell(n, n_la, n_vac, hop_pf):
    """Return levels, Ce f population per Ce, electron number, O number."""
    size = 4 * n                     # coordinates in quarters of the cube edge
    points = list(itertools.product(range(size), repeat=3))
    cations = [p for p in points
               if all(c % 2 == 0 for c in p) and sum(p) % 4 == 0]
    oxygens = [p for p in points if all(c % 2 == 1 for c in p)]
    vacant = set(rng.choice(len(oxygens), n_vac, replace=False).tolist())
    oxygens = [p for i, p in enumerate(oxygens) if i not in vacant]
    lanthanum = set(rng.choice(len(cations), n_la, replace=False).tolist())
    o_index = {p: i for i, p in enumerate(oxygens)}
    n_p = 3 * len(oxygens)
    h = np.zeros((n_p + 7 * len(cations),) * 2)
    for p, i in o_index.items():
        for axis in range(3):
            q = list(p)
            q[axis] = (q[axis] + 2) % size
            j = o_index.get(tuple(q))
            if j is not None:
                h[3*i + axis, 3*j + axis] += HOP_PP
                h[3*j + axis, 3*i + axis] += HOP_PP
    ce_rows = []
    for c, p in enumerate(cations):
        rows = np.arange(n_p + 7*c, n_p + 7*c + 7)
        h[rows, rows] = F_LA if c in lanthanum else F_CE
        if c not in lanthanum:
            ce_rows.extend(rows.tolist())
        for step in itertools.product((-1, 1), repeat=3):
            j = o_index.get(tuple((a + b) % size for a, b in zip(p, step)))
            if j is not None:
                u = np.array(step) / math.sqrt(3.0)
                block = hop_pf * np.outer(f_harmonics(u), u)
                h[rows[0]:rows[0] + 7, 3*j:3*j + 3] += block
                h[3*j:3*j + 3, rows[0]:rows[0] + 7] += block.T
    levels, vectors = np.linalg.eigh(h)
    n_ce = len(cations) - n_la
    electrons = 4 * n_ce + 3 * n_la + 4 * len(oxygens)
    filled = electrons // 2
    weight = np.sum(vectors[ce_rows, :filled] ** 2) * 2
    if electrons % 2:
        weight += np.sum(vectors[ce_rows, filled] ** 2)
    return levels, weight / n_ce, electrons, len(oxygens)


HOP_PF = 0.6
excess, f_pop, gaps = {}, {}, {}
for n_la, n_vac in [(0, 0), (0, 1), (1, 1), (2, 1), (4, 2), (3, 2), (2, 0)]:
    for hop in (HOP_PF, 3.0):
        levels, pop, electrons, n_oxygen = supercell(2, n_la, n_vac, hop)
        below = int(np.sum(levels < 0.5 * (VALENCE_LIMIT + F_CE)))
        inside = (levels > VALENCE_LIMIT + 1e-8) & (levels < F_CE - 1e-8)
        assert not inside.any()
        assert below == 3 * n_oxygen
        found = electrons - 2 * below
        assert found == 2 * n_vac - n_la
        if hop == HOP_PF:
            excess[n_la, n_vac] = found
            f_pop[n_la, n_vac] = pop
            gaps[n_la, n_vac] = levels[below] - levels[below - 1]
f_gain = 32 * (f_pop[0, 1] - f_pop[0, 0])
assert 1.5 < f_gain < 2.0
assert abs(f_pop[2, 1] - f_pop[0, 0]) < 0.02
pop_large = supercell(3, 0, 0, HOP_PF)[1]
assert abs(pop_large - f_pop[0, 0]) < 0.02

# ---------- equilibrium with oxygen ----------
H_RED, S_RED = 4.7, 12.0     # rough: eV per vacancy, and units of k
T_CALC, T_USE = 1073.0, 300.0
P_TORR = 160.0
X_LA = 0.10
DIAMETER, EDGE = 60.0, 0.54  # nm, rough
GAP, BINDING, SURFACE_DROP = 3.0, 0.2, 2.0  # eV, rough
P_AIR = P_TORR * const.torr / const.bar


def ln_k(temp, drop=0.0):
    return S_RED - (H_RED - drop) / (BOLTZMANN * temp)


def solve_ce3(x, p, lnk):
    """Ce3+ per formula unit from mass action plus neutrality."""
    def residual(u):
        y = math.exp(u)
        d = 0.5 * (x + y)
        return (math.log(d / (2 - d)) + 2 * math.log(y / (1 - x - y))
                + 0.5 * math.log(p) - lnk)
    return math.exp(brentq(residual, -200.0, math.log((1 - x) * (1 - 1e-10))))


def partition_ce3(n_site, n_la, p, lnk, max_pairs=200000):
    """Mean Ce3+ number from the explicit sum over vacancy numbers."""
    first = (n_la + 1) // 2
    last = min(first + max_pairs, n_site // 2)
    vac = np.arange(first, last + 1, dtype=float)
    n_e = 2 * vac - n_la
    free = n_site - n_la
    log_w = (-gammaln(vac + 1) - gammaln(2 * n_site - vac + 1)
             - gammaln(n_e + 1) - gammaln(free - n_e + 1)
             + 0.5 * n_e * (lnk - 0.5 * math.log(p)))
    w = np.exp(log_w - log_w.max())
    return float(np.sum(w * n_e) / np.sum(w))


lnk = ln_k(T_CALC)
k_red = math.exp(lnk)
y_doped = solve_ce3(X_LA, P_AIR, lnk)
y_pure = solve_ce3(0.0, P_AIR, lnk)
d_doped, d_pure = 0.5 * (X_LA + y_doped), 0.5 * y_pure

BIG = 10**9
worst = 0.0
for x in (0.0, 5e-6, X_LA):
    counted = partition_ce3(BIG, int(round(x * BIG)), P_AIR, lnk) / BIG
    worst = max(worst, abs(counted / solve_ce3(x, P_AIR, lnk) - 1))
assert worst < 5e-3

# limiting laws against the explicit sum
count_doped = partition_ce3(BIG, int(round(X_LA * BIG)), P_AIR, lnk)
count_pure = partition_ce3(BIG, 0, P_AIR, lnk)
law_doped = (1 - X_LA) * math.sqrt(k_red * (4 - X_LA) / X_LA) * P_AIR**-0.25
law_pure = (4 * k_red) ** (1 / 3) * P_AIR ** (-1 / 6)
assert abs(count_doped / BIG / law_doped - 1) < 5e-3
assert abs(count_pure / BIG / law_pure - 1) < 5e-3
slope_doped = math.log(partition_ce3(BIG, int(round(X_LA * BIG)),
                                     16 * P_AIR, lnk)
                       / count_doped) / math.log(16)
slope_pure = math.log(partition_ce3(BIG, 0, 16 * P_AIR, lnk)
                      / count_pure) / math.log(16)
assert abs(slope_doped + 1 / 4) < 2e-3
assert abs(slope_pure + 1 / 6) < 2e-3

# pressure at which Ce3+ equals La
p_star = (k_red * (2 - X_LA) * (1 - 2 * X_LA)**2 / X_LA**3) ** 2
small = 200000
at_star = partition_ce3(small, int(round(X_LA * small)), p_star, lnk) / small
assert abs(at_star / X_LA - 1) < 2e-3

# one neutral particle: even and odd numbers of La
n_cation = int(round(math.pi / 6 * DIAMETER**3 * 4 / EDGE**3))
la_even = 2 * int(round(X_LA * n_cation / 2))
lam = y_doped * n_cation
mean_even = partition_ce3(n_cation, la_even, P_AIR, lnk, 2000)
mean_odd = partition_ce3(n_cation, la_even + 1, P_AIR, lnk, 2000)
assert abs(mean_even / (lam * math.tanh(lam)) - 1) < 5e-3
assert abs(mean_odd / (lam / math.tanh(lam)) - 1) < 5e-3

# ---------- neglected effects ----------
reduced_binding = BINDING / (BOLTZMANN * T_CALC)


def vacancy_activity(weights):
    """Activity when each La neighbour lowers a vacancy by the binding."""
    j = np.arange(5)

    def residual(ln_a):
        occ = 1 / (1 + np.exp(-(ln_a + j * reduced_binding)))
        return 2 * np.sum(weights * occ) - d_doped
    ln_a = brentq(residual, -40, 10)
    occ = 1 / (1 + np.exp(-(ln_a + j * reduced_binding)))
    return math.exp(ln_a), 1 - 2 * weights[0] * occ[0] / d_doped


binomial = np.array([math.comb(4, j) * X_LA**j * (1 - X_LA)**(4 - j)
                     for j in range(5)])
activity, near_la = vacancy_activity(binomial)
side = 80
gx, gy, gz = np.indices((side,) * 3)
cation_mask = ((gx % 2 == 0) & (gy % 2 == 0) & (gz % 2 == 0)
               & ((gx + gy + gz) % 4 == 0))
la_mask = cation_mask & (rng.random((side,) * 3) < X_LA)
neighbours = sum(np.roll(la_mask.astype(int), s, axis=(0, 1, 2))
                 for s in itertools.product((-1, 1), repeat=3))
oxygen_mask = (gx % 2 == 1) & (gy % 2 == 1) & (gz % 2 == 1)
sampled = np.bincount(neighbours[oxygen_mask], minlength=5) / oxygen_mask.sum()
assert len(sampled) == 5
assert abs(vacancy_activity(sampled)[0] / activity - 1) < 0.05  # sampling noise
y_bound = (1 - X_LA) * math.sqrt(k_red / (activity * math.sqrt(P_AIR)))

holes = 2 * math.exp(-GAP / (BOLTZMANN * T_CALC)) * (1 - X_LA) / y_doped
y_surface = solve_ce3(X_LA, P_AIR, ln_k(T_CALC, SURFACE_DROP))
shell = 1 - (1 - EDGE / DIAMETER) ** 3   # outer layer, half a cube edge thick
surface_ce3 = shell * n_cation * y_surface
quotient = X_LA / (2 - X_LA) * (X_LA / (1 - 2*X_LA))**2 * math.sqrt(P_AIR)
drop_equal = BOLTZMANN * T_CALC * (math.log(quotient) - lnk)
assert abs(solve_ce3(X_LA, P_AIR, ln_k(T_CALC, drop_equal)) / X_LA - 1) < 1e-6
y_use = solve_ce3(X_LA, P_AIR, ln_k(T_USE))
FREE_FRACTION = 1e-6
d_left = FREE_FRACTION * X_LA / 2
y_wet = (1 - X_LA) * math.sqrt(math.exp(ln_k(T_USE)) * (2 - d_left)
                               / (d_left * math.sqrt(P_AIR)))
assert max(y_bound, holes, y_surface, y_wet) < 0.1 * X_LA

# ---------- printed numbers ----------
print("SUPERCELL MODEL (32 cations, 64 O sites)")
print(f"Ce f, La f levels above O 2p: {F_CE:.1f}, {F_LA:.1f} eV")
print(f"p-p and p-f hopping: {HOP_PP:.1f}, {HOP_PF:.1f} eV")
for (n_la, n_vac), value in excess.items():
    print(f"La {n_la}, vacancies {n_vac}: electrons above gap {value:+d}")
print(f"gap, perfect cell: {gaps[0, 0]:.2f} eV")
print(f"gap, 2 La + 1 vacancy: {gaps[2, 1]:.2f} eV")
print(f"f electrons per Ce, perfect: {f_pop[0, 0]:.4f}")
print(f"f electrons per Ce, 2 La + 1 vacancy: {f_pop[2, 1]:.4f}")
print(f"f electrons per Ce, 1 vacancy only: {f_pop[0, 1]:.4f}")
print(f"f electrons gained by cell, 1 vacancy only: {f_gain:.3f}")
print(f"f per Ce, shift to 108-cation cell: {pop_large-f_pop[0, 0]:+.5f}")
print("EQUILIBRIUM EXAMPLE (amounts per formula unit)")
print(f"La content x: {X_LA:.2f}")
print(f"calcination temperature: {T_CALC:.0f} K")
print(f"oxygen pressure: {P_TORR:.0f} Torr; P = {P_AIR:.4f}")
print(f"reduction enthalpy (rough): {H_RED:.1f} eV")
print(f"reduction entropy (rough): {S_RED:.0f} k")
print(f"reduction constant K: {k_red:.3e}")
print(f"vacancies, doped: {d_doped:.5f}; undoped: {d_pure:.3e}")
print(f"Ce3+, doped: {y_doped:.3e}; undoped: {y_pure:.3e}")
print(f"naive Ce3+ = 2d, doped: {2 * d_doped:.4f}")
print(f"vacancy ratio doped/undoped: {d_doped / d_pure:.3e}")
print(f"Ce3+ ratio undoped/doped: {y_pure / y_doped:.1f}")
print(f"pressure exponents, doped, undoped: {slope_doped:.4f}, {slope_pure:.4f}")
print(f"largest sum/mass-action deviation: {worst:.1e}")
print(f"pressure where Ce3+ = La: {p_star * const.bar / const.torr:.2e} Torr")
print(f"vacancy density, doped: {4 * d_doped / (EDGE * 1e-7)**3:.2e} cm^-3")
print("ONE PARTICLE (exactly neutral, holes left out)")
print(f"diameter, cube edge (rough): {DIAMETER:.0f}, {EDGE:.2f} nm")
print(f"cations: {n_cation:.3e}; vacancies: {d_doped * n_cation:.3e}")
print(f"bulk-law Ce3+ number L: {lam:.4f}")
print(f"mean Ce3+, even La: {mean_even:.5f}; odd La: {mean_odd:.4f}")
print("NEGLECTED EFFECTS (rough energies)")
print(f"La-vacancy binding: {BINDING:.1f} eV; Ce3+ becomes {y_bound:.2e}")
print(f"vacancies with a La neighbour: {100 * near_la:.0f} %")
print(f"holes for a {GAP:.1f} eV gap: {holes:.1e} per formula unit")
print(f"surface enthalpy lowering: {SURFACE_DROP:.1f} eV")
print(f"surface Ce3+ per formula unit: {y_surface:.2e}")
print(f"outer layer share of cations: {100 * shell:.2f} %")
print(f"surface Ce3+ per particle: {surface_ce3:.0f}")
print(f"lowering for surface Ce3+ = La: {drop_equal:.2f} eV")
print(f"equilibrium Ce3+ at {T_USE:.0f} K: {y_use:.1e}")
print(f"same, only {FREE_FRACTION:.0e} of vacancies unfilled: {y_wet:.1e}")
print("PASS")
```

Running it gives:

```
SUPERCELL MODEL (32 cations, 64 O sites)
Ce f, La f levels above O 2p: 4.0, 8.0 eV
p-p and p-f hopping: 0.5, 0.6 eV
La 0, vacancies 0: electrons above gap +0
La 0, vacancies 1: electrons above gap +2
La 1, vacancies 1: electrons above gap +1
La 2, vacancies 1: electrons above gap +0
La 4, vacancies 2: electrons above gap +0
La 3, vacancies 2: electrons above gap +1
La 2, vacancies 0: electrons above gap -2
gap, perfect cell: 3.00 eV
gap, 2 La + 1 vacancy: 3.00 eV
f electrons per Ce, perfect: 0.3352
f electrons per Ce, 2 La + 1 vacancy: 0.3301
f electrons per Ce, 1 vacancy only: 0.3925
f electrons gained by cell, 1 vacancy only: 1.835
f per Ce, shift to 108-cation cell: -0.00022
EQUILIBRIUM EXAMPLE (amounts per formula unit)
La content x: 0.10
calcination temperature: 1073 K
oxygen pressure: 160 Torr; P = 0.2133
reduction enthalpy (rough): 4.7 eV
reduction entropy (rough): 12 k
reduction constant K: 1.368e-17
vacancies, doped: 0.05000; undoped: 2.456e-06
Ce3+, doped: 3.059e-08; undoped: 4.911e-06
naive Ce3+ = 2d, doped: 0.1000
vacancy ratio doped/undoped: 2.036e+04
Ce3+ ratio undoped/doped: 160.6
pressure exponents, doped, undoped: -0.2500, -0.1667
largest sum/mass-action deviation: 6.8e-05
pressure where Ce3+ = La: 2.08e-25 Torr
vacancy density, doped: 1.27e+21 cm^-3
ONE PARTICLE (exactly neutral, holes left out)
diameter, cube edge (rough): 60, 0.54 nm
cations: 2.873e+06; vacancies: 1.436e+05
bulk-law Ce3+ number L: 0.0879
mean Ce3+, even La: 0.00770; odd La: 1.0026
NEGLECTED EFFECTS (rough energies)
La-vacancy binding: 0.2 eV; Ce3+ becomes 8.01e-08
vacancies with a La neighbour: 90 %
holes for a 3.0 eV gap: 4.8e-07 per formula unit
surface enthalpy lowering: 2.0 eV
surface Ce3+ per formula unit: 1.51e-03
outer layer share of cations: 2.68 %
surface Ce3+ per particle: 116
lowering for surface Ce3+ = La: 2.86 eV
equilibrium Ce3+ at 300 K: 1.1e-36
same, only 1e-06 of vacancies unfilled: 1.1e-33
PASS
```
